# Complex Bands and the Slowest-Decaying State of a Layered Tight-Binding Crystal

## A chain with two orbitals per layer

Take a chain whose layers, of thickness $d$, each hold two orbitals of energy zero. Let $v>0$ couple the two orbitals of a layer, and let $w>0$, $w\ne v$, couple the second orbital of a layer to the first of the next. If the amplitudes change by a factor $\lambda$ from layer to layer, then

$$\begin{pmatrix}-E & v+w/\lambda\\ v+w\lambda & -E\end{pmatrix}\begin{pmatrix}c_1\\c_2\end{pmatrix}=0 .$$

The determinant must vanish:

$$E^2=(v+w\lambda)(v+w/\lambda)=v^2+w^2+vw(\lambda+1/\lambda).$$

A travelling wave has $\lambda=e^{ikd}$ with real $k$, so $|E|$ lies between $|v-w|$ and $v+w$. For $|E|<|v-w|$ the equation requires $\lambda+1/\lambda<-2$. The roots are then real, negative and reciprocal. The decaying one, $|\lambda|=e^{-\kappa d}$, has

$$\kappa=\frac1d\,\text{arccosh}\frac{v^2+w^2-E^2}{2vw}.$$

This vanishes at the gap edges and is largest at $E=0$, where $\kappa d=|\ln(w/v)|$.

Clearing $1/\lambda$ from the matrix equation gives a quadratic eigenproblem of size two, which has four roots. Two are those just found. The determinant of the quadratic matrix is $\lambda^2$ times that of the original matrix, a cubic without a constant term. One further root is therefore $0$ and the last is infinite. They arise because the matrix coupling neighbouring layers is singular, and an algorithm must tolerate them.

## The quadratic eigenproblem

Let the crystal be periodic within its layers, with real in-plane wave vector $\mathbf q$. The basis is orthonormal with $N$ orbitals per layer, and only neighbouring layers couple. Write $H_0(\mathbf q)$ for the block within a layer and $T(\mathbf q)$ for the block from a layer to the next. The phases of $\mathbf q$ include the lateral shift between layers, so that $\lambda=e^{ikd}$ contains only the wave number $k$ along the normal. Inserting $c_m=\lambda^m c$ into

$$T^\dagger c_{m-1}+H_0c_m+Tc_{m+1}=Ec_m$$

gives

$$P(\lambda)c=0,\qquad P(\lambda)=H_0-E+\lambda T+\lambda^{-1}T^\dagger. \tag{1}$$

Multiply by $\lambda$ and introduce $x=(c,\lambda c)$. The quadratic problem becomes linear:

$$Ax=\lambda Bx,\quad A=\begin{pmatrix}0&1\\-T^\dagger&E-H_0\end{pmatrix},\quad B=\begin{pmatrix}1&0\\0&T\end{pmatrix}. \tag{2}$$

The first row says that the lower half of $x$ is $\lambda$ times the upper half; the second is the quadratic equation. Converting (2) with $B^{-1}$ fails when $T$ is singular. In a gap there is a safe alternative. A vector $(x_1,x_2)$ annihilated by $A-B$ has $x_2=x_1$ from the first row, and the second row then reads $P(1)x_1=0$. But $P(1)$ is the Bloch Hamiltonian at $k=0$ minus $E$, which is invertible because no band has energy $E$. Hence $A-B$ is invertible. Subtracting $Bx$ from both sides of (2) gives $(A-B)x=(\lambda-1)Bx$, or

$$(A-B)^{-1}Bx=\mu x,\qquad \lambda=1+\frac1\mu . \tag{3}$$

This is an ordinary eigenproblem. Infinite $\lambda$ appears as $\mu=0$ and zero $\lambda$ as $\mu=-1$.

For real $E$, taking the adjoint of (1) gives $P(\lambda)^\dagger=P(1/\lambda^*)$. Each root $\lambda$ is thus accompanied by $1/\lambda^*$: one solution decays and its partner grows. In a gap no root lies on the unit circle. At fixed $\mathbf q$ the slowest decay constant is

$$\kappa(E,\mathbf q)=-\frac1d\ln\max_{|\lambda_j|<1}|\lambda_j| .$$

The number of useful roots follows from the rank $\rho$ of $T$. At $\lambda=0$ the quadratic matrix is $T^\dagger$, with $N-\rho$ null vectors. An extra zero root needs a chain $T^\dagger c_1+(H_0-E)c_0=0$ with $T^\dagger c_0=0$, $c_0\neq0$. It exists only if $(H_0-E)c_0$ is orthogonal to the null space of $T$. If the block of $H_0-E$ between the null spaces of $T$ and $T^\dagger$ is invertible, no chain exists. There are then $N-\rho$ zero roots, as many infinite ones by pairing, and $2\rho$ finite nonzero roots.

## Why the slowest root governs the decay

The Green function between layers $n$ apart is the Fourier coefficient

$$G_n=\int_0^{2\pi}\frac{d\theta}{2\pi}\,e^{in\theta}[E-H(\theta)]^{-1}
=-\oint\frac{d\lambda}{2\pi i}\,\lambda^{n-1}P(\lambda)^{-1},$$

where $H(\theta)=H_0+e^{i\theta}T+e^{-i\theta}T^\dagger$, and $\lambda=e^{i\theta}$, $d\theta=d\lambda/(i\lambda)$ were used. For $n\ge1$ we need the poles inside the unit circle.

Near a simple root write $P^{-1}=R/(\lambda-\lambda_j)+S+\dots$. Since $P(\lambda_j)R=RP(\lambda_j)=0$, the residue is $R=\alpha\, r_jl_j^\dagger$, where $P(\lambda_j)r_j=0$ and $l_j^\dagger P(\lambda_j)=0$. The zeroth-order part of $P^{-1}P=1$ is $RP'+SP(\lambda_j)=1$. Acting on $r_j$, it gives $\alpha\, l_j^\dagger P'r_j=1$. At $\lambda=0$, $P^{-1}$ is $\lambda$ times the inverse of the quadratic matrix. Without chains that inverse has a simple pole, which the factor $\lambda^n$ cancels. Therefore

$$G_n=-\sum_{|\lambda_j|<1}\lambda_j^{\,n-1}\frac{r_jl_j^\dagger}{l_j^\dagger P'(\lambda_j)r_j},\qquad P'=T-\lambda^{-2}T^\dagger,\quad n\ge1, \tag{4}$$

with the sum over nonzero roots. If one root has the largest modulus, its term dominates at large $n$. Roots of equal modulus can interfere, and a defective root brings powers of $n$.

A contact may, however, have no overlap with the slowest state. Then the slowest state of the allowed symmetry sets the decay.

The energy dependence needs no further eigenproblem. Differentiating $P(\lambda)r=0$ gives $(P'\,d\lambda-dE)r+P\,dr=0$. Multiplication by $l^\dagger$ removes the last term:

$$\frac{d\lambda}{dE}=\frac{l^\dagger r}{l^\dagger P'r},\qquad
\frac{d\kappa}{dE}=-\frac1d\,\text{Re}\left(\frac1\lambda\frac{d\lambda}{dE}\right). \tag{5}$$

Where the phase of $\lambda$ stays fixed as $E$ varies, a smooth maximum of $\kappa$ inside the gap has $d\lambda/dE=0$ and is a branch point of $E(k)$. Its energy is used as an indicator of charge neutrality in band alignment; nothing here proves that an interface pins its levels there.

## Searching the in-plane wave vector

For a laterally extended film the slowest state also requires a minimum over $\mathbf q$. Near a nondegenerate parabolic band edge, measure $k$ and the in-plane displacement $\mathbf p$ from the extremum. At a distance $\epsilon$ into the gap,

$$\alpha k^2+2k\,\mathbf b\cdot\mathbf p+\mathbf p\cdot C\mathbf p=-\epsilon,$$

with a positive definite quadratic form on the left. Solving for $k$ gives

$$\kappa=|\text{Im}\,k|=\frac1\alpha\sqrt{\alpha\epsilon+\alpha\,\mathbf p\cdot C\mathbf p-(\mathbf b\cdot\mathbf p)^2}.$$

Positive definiteness makes the last two terms together non-negative, so the minimum is at $\mathbf p=0$, where $\kappa=\sqrt{\epsilon/\alpha}$. Near each edge the slowest state sits at the projection of that edge onto the surface zone. If the two projections differ, it must change its $\mathbf q$ somewhere in the gap.

## CaF2 along [111]

Along [111], CaF2 is a stack of F–Ca–F triple layers. A rough lattice constant $a=5.46$ Å gives $d=a/\sqrt3=3.152$ Å. The model keeps one Ca $s$ orbital and three $p$ orbitals on each F. Its round parameters are $E_s=13.2$, $E_p=-0.9$, Ca–Ca hopping $t=-0.10$, Ca–F hopping $V=1.00$, and F–F hoppings $\sigma=0.35$ and $\pi=-0.05$, all in eV. These bonds reach no further than the next layer.

The band edges can be found by hand. The F atoms alone form a simple cubic lattice, whose $p$ energies do not exceed $E_p+2\sigma+4|\pi|=0$. Adding the $s$ orbital cannot raise the six lowest eigenvalues above the old six, by interlacing. The seventh is at least the $s$ diagonal energy, hence at least $E_s+12t=12$ eV. Both bounds are reached. At X, F atoms on opposite sides of Ca cancel the coupling of $s$ to the top $p$ state; at Γ, the bond vectors from Ca to each F sublattice sum to zero. The valence maximum is at X and the conduction minimum at Γ.

At $\mathbf q=0$ and at general $\mathbf q$, $T$ has rank 4, so seven orbitals give 14 roots, of which eight are finite and nonzero. The block between the null spaces joins the two F atoms of a layer. It is diagonal, with entries of modulus at least $\sigma-2|\pi|=0.25$ eV, so the counting condition holds wherever the rank is 4. At the corner K of the surface zone the rank drops to 3, and at 7 eV six roots are finite and nonzero.

At $\mathbf q=0$ the $s$ orbital mixes only with the $p$ orbitals along the normal, on the upper ($u$) and lower ($l$) F. Each in-layer Ca–F bond has normal component $\pm1/3$, and the fourth bond to each F sublattice lies along the normal. With $g=\sigma+2\pi=0.25$ eV,

$$H_{su}=V(1-\lambda^{-1}),\quad H_{sl}=V(\lambda-1),\quad H_{ul}=g(1+\lambda).$$

The reversed elements follow by $\lambda\to1/\lambda$. Put $u=(\lambda+1/\lambda)/2=\cos kd$, $e=E_p-E$ and $b=E_s+6t-E$. The products needed are

$$H_{su}H_{us}=H_{sl}H_{ls}=2V^2(1-u),\qquad H_{ul}H_{lu}=2g^2(1+u),$$

$$H_{su}H_{ul}H_{ls}+H_{sl}H_{lu}H_{us}=-V^2g(\lambda-1/\lambda)^2=4V^2g(1-u^2).$$

The $3\times3$ determinant therefore vanishes when

$$(b+6tu)[e^2-2g^2(1+u)]-4V^2e(1-u)+4V^2g(1-u^2)=0. \tag{6}$$

At $E=9.5$ eV, $b=3.1$ eV and $e=-10.4$ eV. Collecting powers gives

$$-0.925u^2-106.81u+377.51=0,$$

with roots $u=3.432$ and $-118.9$. The first yields $\lambda=u-\sqrt{u^2-1}=0.1489$ and

$$\kappa=1.904/3.152=0.604\ \text{Å}^{-1}=6.04\ \text{nm}^{-1}.$$

Algorithm (3) gives the same root.

For other $\mathbf q$, $\kappa$ was minimized on a $12\times12$ grid and refined by the Nelder–Mead method. At each energy below, 400 random values of $\mathbf q$ gave no smaller result within $10^{-6}$ Å⁻¹.

| $E$ (eV) | $\kappa$ at Γ (Å⁻¹) | $\kappa$ at M (Å⁻¹) | slowest at |
|---:|---:|---:|:---|
| 0.05 | 0.402 | 0.210 | M |
| 0.20 | 0.450 | 0.415 | M |
| 0.30 | 0.477 | 0.503 | Γ |
| 1.00 | 0.604 | 0.858 | Γ |
| 4.00 | 0.765 | 1.240 | Γ |
| 9.50 | 0.604 | 1.228 | Γ |
| 11.00 | 0.426 | 1.031 | Γ |

Γ and M now denote points of the surface zone; X projects onto M. The two decay constants cross at 0.254 eV. A calculation confined to $\mathbf q=0$ overestimates the smallest $\kappa$ below this energy, by a factor of 1.9 at 0.05 eV.

The zone-centre maximum is $\kappa=0.770$ Å⁻¹ (7.70 nm⁻¹) at 4.76 eV, below midgap. The slowest state changes character across the gap: with the layer cut as F–Ca–F, the Ca $s$ share of its normalized layer vector is 5% at 1 eV and 94% at 11 eV. The percentages depend on this choice, because another cut multiplies part of the vector by $\lambda$ or $1/\lambda$.

The coefficient of $k^2$ at the conduction edge is $\alpha=4.58$ eV Å$^2$, equivalent to a mass of 0.83 electron masses. The parabolic formula at 9.5 eV gives $\sqrt{2.5/4.58}=0.739$ Å⁻¹, 22% above the full result. At the valence edge $\alpha=1.12$ eV Å$^2$; 0.05 eV into the gap the formula gives 0.211 Å⁻¹, close to the 0.210 Å⁻¹ in the table.

## Numerical and model errors

An error $\delta\mu$ in (3) changes a root by $\delta\lambda=-(\lambda-1)^2\delta\mu$, so to first order

$$|\delta\kappa|\le\frac{|\lambda-1|^2}{|\lambda|d}|\delta\mu| .$$

The shift therefore loses relative accuracy for very small $|\lambda|$, but not for a slow state such as $\lambda=0.149$. A perturbation $\delta P$ of the matrix itself gives

$$\delta\lambda=-\frac{l^\dagger\delta P\,r}{l^\dagger P'r}.$$

At a parabolic edge the denominator tends to zero as a root merges with its partner. There $\kappa=\sqrt{\epsilon/\alpha}$, and an edge error $\delta\epsilon$ produces $\delta\kappa=\delta\epsilon/(2\sqrt{\alpha\epsilon})$. At a smooth branch point the first-order effect of a uniform energy shift vanishes instead. Near a crossing the value of the minimum is stable, but the identity of the slowest state is not.

Equation (4) can be compared with direct integration. An $M$-point trapezoidal sum returns $\sum_pG_{n+pM}$ instead of $G_n$, so its error decays exponentially with $M$. At 7 eV, with $\mathbf q$ equal to 0.13 and 0.29 of the two surface reciprocal vectors, 128 points were used for $n=1,2,3$. The largest difference was $10^{-12}$ relative to the norm of the integrated matrix.

A slab calculation tests the symmetry condition. Contacts of width 1 eV were attached to all orbitals of the end layers at $\mathbf q=0$ and 9.5 eV. The transmission ratio for six and five layers gives $\kappa=0.604$ Å⁻¹. At 1 eV, contacts restricted to $p$ orbitals parallel to the layers give 1.2755 Å⁻¹, although the slowest state has 0.604 Å⁻¹. For these orbitals $e^2=2g^2(1+u)$, so $u=1.9^2/0.125-1=27.9$, which reproduces the faster decay.

Now consider a five-layer film, $L=1.576$ nm, with electrons 2.5 eV below the conduction edge. The exponent is $2\kappa L=19.05$, and $e^{-19.05}=5\times10^{-9}$. The slab transmission is $4\times10^{-8}$: the complex band fixes the change with thickness, while the prefactor also depends on the contacts. The following estimates change one condition at a time.

- **Field.** At a rough breakdown field of 10 MV/cm the film carries 1.58 V. Keep the barrier at 2.5 eV on the emitting face and let the band edge fall across the film. Integrating the local $2\kappa$ through the tilted barrier then lowers the exponent to 16.4, so the exponential factor grows about 14 times. The opposite polarity raises the exponent to 20.7, and a barrier held at 2.5 eV at mid-film gives 18.9. The field also changes the prefactor, which this estimate leaves out.
- **Image force.** For metallic electrodes, alternating image charges lower the barrier at mid-film by $e^2\ln2/(4\pi\varepsilon_0\varepsilon L)=0.32$ eV, with a rough optical permittivity $\varepsilon=2$. This lowering applied uniformly gives an exponent of 18.2. It is larger away from mid-film, and integrating the local $2\kappa$ through the whole classical image potential gives about 16.9. That potential diverges at the electrodes and is unreliable close to them.
- **Spread in $\mathbf q$.** Averaging $e^{-2\kappa L}$ over the surface zone gives an apparent $\kappa$ of 0.634 Å⁻¹ between five and six layers. A quadratic minimum in two dimensions contributes a factor $1/L$, which accounts for $\ln(6/5)/(2d)=0.029$ of the 0.030 Å⁻¹ increase.
- **Temperature.** Averaging over the Fermi window $-\partial f/\partial E$ of metallic electrodes at 300 K raises the factor $e^{-2\kappa L}$ by less than 1%. A Boltzmann weight above the same energy, as for a nondegenerate emitter, raises it by about 7%. The energy dependence of the prefactor is left out. Passage over the barrier has exponent 96.7 and is negligible for this film.
- **Orbitals and hopping.** Raising $V$ by 10% lowers $\kappa$ to 0.585 Å⁻¹. Trial Ca $d$ orbitals at 14 eV, with $pd$ hoppings of 1.0 and $-0.5$ eV, change $\kappa$ by less than $10^{-4}$ Å⁻¹ at $\mathbf q=0$. The change is this small because of a near cancellation at these hoppings: with the second set to zero, $\kappa$ falls by 0.003 Å⁻¹. Other energies and other $\mathbf q$ give larger changes: the same orbitals lower $\kappa$ by 0.0025 Å⁻¹ at $\mathbf q=0$ and 4 eV, and from 1.228 to 0.937 Å⁻¹ at M and 9.5 eV. The small shift therefore does not show that $d$ orbitals are unimportant.

The 12 eV gap and the triple-layer structure are in the regime of real CaF2. The hoppings, and hence the masses, are model choices not fitted to a measurement. Real films also break the assumption of uniform thickness: a region one layer thinner transmits $e^{2\kappa d}\approx45$ times more at this energy, with the prefactor held fixed. Such regions, the field and defects can outweigh the numerical error of the eigenproblem by many orders of magnitude.
